# Why Blöchl-corrected tetrahedron weights give good energies but inconsistent forces: a numerical check

```python
"""Result under test: linear tetrahedron weights are the gradient of an energy
functional, Bloechl-corrected weights are not.  Averaged over mesh
positions, the corrected energy loses its h^2 error, while the force built from
the corrected weights keeps an h^2 error
  F_weights - F_exact = (h^2/12) (t2/gamma) d2E/dq2 + O(h^4) ,   h = 2 pi / n,
and differs from minus the derivative of the corrected energy.
Model: simple-cubic band eps = t1*g1(k) + t2*g2(k), t2 = T2 + gamma*q,
g1 = -2 sum cos k_a, g2 = -4 sum_{a<b} cos k_a cos k_b, lattice constant 1 in k.
n: mesh points per axis; q: displacement (bohr); NEL: electrons per cell,
both spins; D: density of states of a tetrahedron at the Fermi level mu;
S: sum over ordered corner pairs of squared energy differences.
Energies in hartree (Ha), forces in Ha/bohr."""
from functools import lru_cache
from itertools import combinations_with_replacement, permutations
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

T1, T2, GAMMA, NEL = 0.05, 0.01, 0.01, 1.0
BASE_OFFSET = np.array([0.13, 0.29, 0.41])   # in mesh steps; avoids equal corners


@lru_cache(maxsize=None)
def tetrahedra(n):
    """Corner indices of the six tetrahedra of every mesh cube."""
    base = np.stack(np.meshgrid(*[np.arange(n)] * 3, indexing="ij"), -1).reshape(-1, 3)
    stride = np.array([n * n, n, 1])
    blocks = []
    for perm in permutations(range(3)):
        v = np.zeros(3, int)
        cols = [(base % n) @ stride]
        for axis in perm:
            v[axis] += 1
            cols.append(((base + v) % n) @ stride)
        blocks.append(np.stack(cols, 1))
    return np.concatenate(blocks)


def harmonics(n, offset):
    c = [np.cos(2 * np.pi * (np.arange(n) + o) / n) for o in offset]
    x, y, z = np.meshgrid(*c, indexing="ij")
    return (-2 * (x + y + z)).ravel(), (-4 * (x * y + y * z + z * x)).ravel()


def tetra(e, mu):
    """Linear corner weights and density of states, unit volume, sorted corners."""
    w = np.zeros_like(e)
    dos = np.zeros(len(e))
    w[e[:, 3] <= mu] = 0.25
    m = (e[:, 0] < mu) & (mu <= e[:, 1])
    a = e[m]
    x = mu - a[:, :1]
    d = a[:, 1:] - a[:, :1]
    c = x[:, 0] ** 3 / d.prod(1) / 4
    w[m, 1:] = c[:, None] * x / d
    w[m, 0] = c * (4 - (x / d).sum(1))
    dos[m] = 12 * c / x[:, 0]
    m = (e[:, 1] < mu) & (mu <= e[:, 2])
    a1, a2, a3, a4 = e[m].T
    c1 = (mu - a1) ** 2 / ((a4 - a1) * (a3 - a1)) / 4
    c2 = (mu - a1) * (mu - a2) * (a3 - mu) / ((a4 - a1) * (a3 - a2) * (a3 - a1)) / 4
    c3 = (mu - a2) ** 2 * (a4 - mu) / ((a4 - a2) * (a3 - a2) * (a4 - a1)) / 4
    call = c1 + c2 + c3
    w[m, 0] = c1 + (c1 + c2) * (a3 - mu) / (a3 - a1) + call * (a4 - mu) / (a4 - a1)
    w[m, 1] = call + (c2 + c3) * (a3 - mu) / (a3 - a2) + c3 * (a4 - mu) / (a4 - a2)
    w[m, 2] = (c1 + c2) * (mu - a1) / (a3 - a1) + (c2 + c3) * (mu - a2) / (a3 - a2)
    w[m, 3] = call * (mu - a1) / (a4 - a1) + c3 * (mu - a2) / (a4 - a2)
    dos[m] = (3 * (a2 - a1) + 6 * (mu - a2) - 3 * (a3 - a1 + a4 - a2) * (mu - a2) ** 2
              / ((a3 - a2) * (a4 - a2))) / ((a3 - a1) * (a4 - a1))
    m = (e[:, 2] < mu) & (mu < e[:, 3])
    a = e[m]
    y = a[:, 3:] - mu
    d = a[:, 3:] - a[:, :3]
    c = y[:, 0] ** 3 / d.prod(1) / 4
    w[m, :3] = 0.25 - c[:, None] * y / d
    w[m, 3] = 0.25 - c * (4 - (y / d).sum(1))
    dos[m] = 12 * c / y[:, 0]
    return w, dos


def fermi_level(e, norm, start):
    """Newton iteration for the level that holds NEL electrons."""
    mu = start
    for _ in range(60):
        w, dos = tetra(e, mu)
        step = (NEL - norm * w.sum()) / (norm * dos.sum())
        mu += step
        if abs(step) < 1e-10:      # quadratic convergence: the error left is far smaller
            return mu
    raise RuntimeError("Fermi level not found")


def occupy(eps, n, mu=None):
    """mu, linear weights, corrected weights, D and S (per tetrahedron)."""
    tets = tetrahedra(n)
    e = eps[tets]
    order = np.argsort(e, axis=1)
    e = np.take_along_axis(e, order, 1)
    ids = np.take_along_axis(tets, order, 1).ravel()
    norm = 2.0 / len(tets)
    if mu is None:
        mu = fermi_level(e, norm, np.quantile(eps, NEL / 2))
    w, dos = tetra(e, mu)
    dw = dos[:, None] * (e.sum(1, keepdims=True) - 4 * e) / 40
    lin = norm * np.bincount(ids, w.ravel(), len(eps))
    corr = lin + norm * np.bincount(ids, dw.ravel(), len(eps))
    spread = 8 * ((e - e.mean(1, keepdims=True)) ** 2).sum(1)
    return mu, lin, corr, norm * dos, spread


def continuum(t2, m=1200):
    """Energy, dE/dt1, dE/dt2 and mu with k_z integrated analytically."""
    c = np.cos(np.pi * (np.arange(m) + 0.5) / m)
    s, p = c[:, None] + c, c[:, None] * c
    a, b = -2 * T1 * s - 4 * t2 * p, -2 * T1 - 4 * t2 * s
    assert b.max() < 0

    def kf(mu):
        return np.arccos(np.clip((mu - a) / b, -1, 1))
    mu = brentq(lambda x: 2 * kf(x).mean() / np.pi - NEL, -0.2, 0.17, xtol=1e-13)
    q = kf(mu)
    f, z = q / np.pi, np.sin(q) / np.pi
    d1 = 2 * np.mean(-2 * (s * f + z))
    d2 = 2 * np.mean(-4 * (p * f + s * z))
    return T1 * d1 + t2 * d2, d1, d2, mu


def mesh_run(n, offset, dq=1e-4):
    """Energies, weight forces at q = 0, and minus the energy slopes between -dq and +dq."""
    g1, g2 = harmonics(n, offset)
    eps = T1 * g1 + T2 * g2
    mu, lin, corr, dos, spread = occupy(eps, n)
    side = []
    for sign in (1, -1):
        es = eps + sign * dq * GAMMA * g2
        _, l, c, d, s = occupy(es, n)
        side.append((l @ es, c @ es, d, s))
    (lp, cp, dp, sp), (lm, cm, dm, sm) = side
    formula = -np.sum(2 * spread * (dp - dm) + dos * (sp - sm)) / (2 * dq) / 160
    return dict(mu=mu, e_lin=lin @ eps, e_cor=corr @ eps,
                c_energy=np.sum(dos * spread) / 80,
                f_lin=-GAMMA * (lin @ g2), f_cor=-GAMMA * (corr @ g2),
                d_lin=-(lp - lm) / (2 * dq), d_cor=-(cp - cm) / (2 * dq),
                formula=formula)


# Corner weights and density of states against direct sampling of one tetrahedron
rng = np.random.default_rng(1)
corner = np.array([-0.3, -0.1, 0.2, 0.5])
bary = rng.dirichlet(np.ones(4), 400000)
for level in (-0.2, 0.05, 0.35):
    w, dos = tetra(corner[None], level)
    sampled = (bary * (bary @ corner < level)[:, None]).mean(0)
    assert np.abs(w[0] - sampled).max() < 2e-3      # sampling noise about 3e-4
    slope = (tetra(corner[None], level + 1e-5)[0].sum()
             - tetra(corner[None], level - 1e-5)[0].sum()) / 2e-5
    assert abs(slope - dos[0]) < 1e-5

# Symmetry of the Jacobian d(weight_i)/d(eps_j) at fixed mu
nj = 4
g1, g2 = harmonics(nj, BASE_OFFSET)
eps = T1 * g1 + T2 * g2
mu_j = occupy(eps, nj)[0]
jac = np.zeros((2, nj ** 3, nj ** 3))
for j in range(nj ** 3):
    step = np.zeros(nj ** 3)
    step[j] = 1e-6
    up, down = occupy(eps + step, nj, mu_j), occupy(eps - step, nj, mu_j)
    for kind in (0, 1):
        jac[kind, :, j] = (up[1 + kind] - down[1 + kind]) / 2e-6
asym = [np.linalg.norm(J - J.T) / np.linalg.norm(J + J.T) for J in jac]
assert asym[0] < 1e-3 and asym[1] > 0.02

# Uniform scaling of the band leaves the corrected weights unchanged
assert np.allclose(occupy(1.1 * eps, nj)[2], occupy(eps, nj)[2], atol=1e-8)

# Continuum reference
e_ex, d1_ex, d2_ex, mu_ex = continuum(T2)
f_ex = -GAMMA * d2_ex
coarse = continuum(T2, 900)
assert abs(coarse[0] - e_ex) < 1e-6 and abs(coarse[2] - d2_ex) < 5e-5
dt = 5e-4
curv_t2 = (continuum(T2 + dt)[2] - continuum(T2 - dt)[2]) / (2 * dt)
curv_q = GAMMA ** 2 * curv_t2

# Curvature of the energy equals minus the Fermi-surface variance term
nv = 24
g1, g2 = harmonics(nv, BASE_OFFSET)
eps = T1 * g1 + T2 * g2
mu_v = occupy(eps, nv)[0]
surf = (occupy(eps, nv, mu_v + 1e-4)[1] - occupy(eps, nv, mu_v - 1e-4)[1]) / 2e-4
dos_f = surf.sum()
var_f = surf @ g2 ** 2 / dos_f - (surf @ g2 / dos_f) ** 2
assert abs(dos_f * var_f / -curv_t2 - 1) < 0.08     # mesh error of the surface sum

U = 1e6
print(f"t1 = {T1} Ha, t2 = {T2} Ha, gamma = {GAMMA} Ha/bohr, electrons/cell = {NEL}")
print(f"Jacobian asymmetry, linear weights    : {asym[0]:.1e}")
print(f"Jacobian asymmetry, corrected weights : {asym[1]:.3f}")
print(f"continuum Fermi level  : {mu_ex:.5f} Ha")
print(f"continuum band energy  : {e_ex:.6f} Ha")
print(f"continuum force -dE/dq : {f_ex*U:.2f} uHa/bohr")
print(f"continuum d2E/dq2      : {curv_q*U:.1f} uHa/bohr^2")
print(f"Fermi-level density of states (both spins), on a mesh : {dos_f:.3f} 1/Ha")
print(f"Fermi-surface variance of g2, on a mesh               : {var_f:.3f}")

# Mesh convergence at one mesh position
for n in (10, 20, 40):
    r = mesh_run(n, BASE_OFFSET)
    h = 2 * np.pi / n
    assert abs(r["f_lin"] - r["d_lin"]) < 1e-9
    gap = r["f_cor"] - r["d_cor"]
    assert abs(gap - r["formula"]) < 1e-3 * abs(gap) + 1e-10
    assert abs(r["e_lin"] - r["c_energy"] - r["e_cor"]) < 1e-12
    law = -h * h / 12 * (T1 * d1_ex + 2 * T2 * d2_ex)
    print(f"n = {n}: energy error linear {(r['e_lin']-e_ex)*U:.2f}, "
          f"h^2 law {law*U:.2f}, corrected {(r['e_cor']-e_ex)*U:.2f} uHa")
    print(f"  force error (uHa/bohr): linear weights {(r['f_lin']-f_ex)*U:.3f}, "
          f"corrected weights {(r['f_cor']-f_ex)*U:.3f}")
    print(f"  -dE_corrected/dq error {(r['d_cor']-f_ex)*U:.3f}, "
          f"mismatch {gap*U:.3f}, from formula {r['formula']*U:.3f} uHa/bohr")
    print(f"  linear: weight force minus -dE/dq = {(r['f_lin']-r['d_lin'])*U:.1e} uHa/bohr")
assert abs((r["e_lin"] - e_ex) / law - 1) < 0.05
assert abs(r["e_cor"] - e_ex) < 0.2 * abs(r["e_lin"] - e_ex)

# Average over a 3x3x3 set of mesh positions; axis permutations are equivalent,
# so ten positions with multiplicities suffice.  The energy slope is taken over
# a finite displacement, which suppresses its ripple with mesh position.
triples = list(combinations_with_replacement(range(3), 3))
positions = [0.13 + np.array(t) / 3 for t in triples]
share = np.array([len(set(permutations(t))) for t in triples]) / 27
WIDE = 0.2
slope_ex = -(continuum(T2 + GAMMA * WIDE)[0] - continuum(T2 - GAMMA * WIDE)[0]) / (2 * WIDE)
reference = {"f_lin": f_ex, "f_cor": f_ex, "d_cor": slope_ex}
n_a, n_b = 20, 30
mean = {}
for n in (n_a, n_b):
    runs = [mesh_run(n, pos, WIDE) for pos in positions]
    mean[n] = {key: share @ np.array([r[key] for r in runs]) - ref
               for key, ref in reference.items()}
ratio = n_b / n_a
h2_part = {key: (ratio ** 4 * mean[n_b][key] - mean[n_a][key]) / (ratio ** 2 - 1)
           for key in reference}                    # removes the h^4 term
h = 2 * np.pi / n_a
left = h * h / 12 * T2 / GAMMA * curv_q
removed = -h * h / 6 * GAMMA * d2_ex
shift = h2_part["f_cor"] - h2_part["f_lin"]
print(f"averages over mesh positions, errors in uHa/bohr, slope meaning -dE/dq over +-{WIDE} bohr:")
for n in (n_a, n_b):
    print(f"  n = {n}: force, linear weights {mean[n]['f_lin']*U:.3f}, corrected weights "
          f"{mean[n]['f_cor']*U:.3f}, corrected-energy slope {mean[n]['d_cor']*U:.3f}")
print(f"h^2 parts of these errors at n = {n_a} (h = {h:.4f}), in uHa/bohr:")
print(f"  force from corrected weights : {h2_part['f_cor']*U:.3f}, law {left*U:.3f}")
print(f"  shift made by the correction : {shift*U:.3f}, law {removed*U:.3f}")
print(f"  corrected-energy slope       : {h2_part['d_cor']*U:.3f}, law 0")
assert abs(h2_part["f_cor"] / left - 1) < 0.12
assert abs(shift / removed - 1) < 0.10
assert abs(h2_part["d_cor"]) < 0.25 * abs(left)     # residual ripple and h^6 terms

# Ripple of the local quantities with mesh position
local = [mesh_run(n_a, pos) for pos in positions]
f_loc = np.array([r["f_cor"] for r in local])
d_loc = np.array([r["d_cor"] for r in local])
ripple = [np.sqrt(share @ (v - share @ v) ** 2) for v in (f_loc, d_loc)]
gap = share @ (f_loc - d_loc)
to_mev = (physical_constants["Hartree energy in eV"][0] * 1e3
          / (physical_constants["Bohr radius"][0] * 1e10))
print(f"spread over positions, n = {n_a}: corrected-weight force {ripple[0]*U:.3f}, "
      f"-dE_corrected/dq {ripple[1]*U:.3f} uHa/bohr")
print(f"mean mismatch, n = {n_a}: {gap*U:.3f} uHa/bohr = {gap*to_mev:.4f} meV/angstrom")
assert ripple[1] > 3 * ripple[0]

# Work of the weight forces round a closed rectangle in (t1, t2), fixed electrons
nl = 12
g1, g2 = harmonics(nl, BASE_OFFSET)
nodes, gauss = np.polynomial.legendre.leggauss(16)
path = np.array([[0.05, 0.005], [0.06, 0.005], [0.06, 0.01], [0.05, 0.01], [0.05, 0.005]])
work = np.zeros(2)
for start, end in zip(path[:-1], path[1:]):
    for x, wt in zip(nodes, gauss):
        t = start + (end - start) * (x + 1) / 2
        _, lin, corr, _, _ = occupy(t[0] * g1 + t[1] * g2, nl)
        direction = (end - start)[0] * g1 + (end - start)[1] * g2
        work -= wt / 2 * np.array([lin @ direction, corr @ direction])
print(f"closed loop, n = {nl}: t1 {path[:,0].min()} to {path[:,0].max()} Ha, "
      f"t2 {path[:,1].min()} to {path[:,1].max()} Ha")
print(f"  work, linear weights    : {work[0]*U:.1e} uHa")
print(f"  work, corrected weights : {work[1]*U:.4f} uHa")
assert abs(work[1]) > 20 * abs(work[0])

print("all assertions hold")
```

Running it gives:

```
t1 = 0.05 Ha, t2 = 0.01 Ha, gamma = 0.01 Ha/bohr, electrons/cell = 1.0
Jacobian asymmetry, linear weights    : 5.0e-11
Jacobian asymmetry, corrected weights : 0.106
continuum Fermi level  : 0.02479 Ha
continuum band energy  : -0.100539 Ha
continuum force -dE/dq : 600.99 uHa/bohr
continuum d2E/dq2      : -632.6 uHa/bohr^2
Fermi-level density of states (both spins), on a mesh : 5.833 1/Ha
Fermi-surface variance of g2, on a mesh               : 1.131
n = 10: energy error linear 3266.19, h^2 law 3327.36, corrected -42.70 uHa
  force error (uHa/bohr): linear weights -39.013, corrected weights 20.476
  -dE_corrected/dq error 59.676, mismatch -39.199, from formula -39.199 uHa/bohr
  linear: weight force minus -dE/dq = -1.1e-07 uHa/bohr
n = 20: energy error linear 828.05, h^2 law 831.84, corrected -2.97 uHa
  force error (uHa/bohr): linear weights -13.824, corrected weights -2.382
  -dE_corrected/dq error 5.695, mismatch -8.077, from formula -8.077 uHa/bohr
  linear: weight force minus -dE/dq = -1.7e-07 uHa/bohr
n = 40: energy error linear 207.72, h^2 law 207.96, corrected -0.16 uHa
  force error (uHa/bohr): linear weights -3.683, corrected weights -1.141
  -dE_corrected/dq error -0.311, mismatch -0.830, from formula -0.830 uHa/bohr
  linear: weight force minus -dE/dq = -2.5e-08 uHa/bohr
averages over mesh positions, errors in uHa/bohr, slope meaning -dE/dq over +-0.2 bohr:
  n = 20: force, linear weights -13.733, corrected weights -2.431, corrected-energy slope 3.797
  n = 30: force, linear weights -6.432, corrected weights -1.758, corrected-energy slope 0.897
h^2 parts of these errors at n = 20 (h = 0.3142), in uHa/bohr:
  force from corrected weights : -5.175, law -5.203
  shift made by the correction : 9.889, law 9.886
  corrected-energy slope       : 0.596, law 0
spread over positions, n = 20: corrected-weight force 0.513, -dE_corrected/dq 11.450 uHa/bohr
mean mismatch, n = 20: -7.838 uHa/bohr = -0.4030 meV/angstrom
closed loop, n = 12: t1 0.05 to 0.06 Ha, t2 0.005 to 0.01 Ha
  work, linear weights    : -1.3e-07 uHa
  work, corrected weights : -1.2680 uHa
all assertions hold
```
